\section*{Two grains, one lattice, one index}

Two (111) grains of an Al film share the film normal $[111]$. Grain 2 is grain 1 turned about this normal, and one site, the origin, is common to both.

Conventions. Al is fcc with cube edge $a$. Lengths are in units of $a/2$, vectors are columns on the cube axes of grain 1, and rotations are active and right-handed. The lattice of grain 1 is
\begin{equation}
F=\{\,w\in\mathbb Z^3:\ w_1+w_2+w_3\ \text{even}\,\}.
\end{equation}
The lattice of grain 2 is $RF$. The coincidence lattice is $F\cap RF$, and
\begin{equation}
\Sigma=[F:F\cap RF]
\end{equation}
is its index: the number of sites of grain 1 per common site. It equals the volume of the primitive coincidence cell divided by that of the primitive fcc cell.

\textbf{General statement.} Let $h,k,l$ be integers without a common factor, $N=h^2+k^2+l^2$, and let $x\ge 0$ and $y$ be coprime integers. Turn a cubic lattice about $[hkl]$ by
\begin{equation}
\theta=2\arctan\!\left(\frac{y}{x}\sqrt N\right),\qquad \theta=\pi\ \text{for}\ x=0 .
\label{angle}
\end{equation}
Then a coincidence lattice exists, and $\Sigma$ is $x^2+Ny^2$ divided by 2 until it is odd.

The plan: write $R$ with integers, solve $\Sigma=7$ on three rows of seven atoms, then prove the statement and compare.

\section*{The rotation in integers}

Put $v=y\,(h,k,l)^T$, so $|v|^2=Ny^2$, and $n=x^2+|v|^2$. From $\tan(\theta/2)=y\sqrt N/x$,
\begin{equation}
\cos\theta=\frac{x^2-|v|^2}{n},\qquad \sin\theta=\frac{2xy\sqrt N}{n}.
\end{equation}
Let $[v]_\times$ be the matrix with $[v]_\times w=v\times w$. Rodrigues' formula becomes
\begin{equation}
R=\frac{M}{n},\qquad M=(x^2-|v|^2)\,\mathbf 1+2vv^T+2x\,[v]_\times .
\label{M}
\end{equation}
$M$ has integer entries. So $R$ is rational, and $nRw$ lies in both $\mathbb Z^3$ and $R\mathbb Z^3$ for each integer $w$: common sites exist in three independent directions.

For $[111]$, $x=2$, $y=1$: $N=3$, $n=7$, and
\begin{equation}
\theta=2\arctan\frac{\sqrt3}{2}=81.79^\circ,\qquad
R=\frac17\begin{pmatrix}3&-2&6\\6&3&-2\\-2&6&3\end{pmatrix}.
\label{R7}
\end{equation}

\section*{The model: three rows of seven atoms}

A site $w$ of grain 1 is a common site when $R^Tw$ is a site of grain 1. The $[111]$ axis keeps $w_1+w_2+w_3$ unchanged, so $R^Tw$ has an even sum whenever $w$ has. What remains is that $R^Tw$ be an integer vector:
\begin{align}
3w_1+6w_2-2w_3&\equiv0,\nonumber\\
-2w_1+3w_2+6w_3&\equiv0,\\
6w_1-2w_2+3w_3&\equiv0\pmod 7.\nonumber
\end{align}
Multiply the lines by 5, 3 and 6, which are invertible modulo 7. All three turn into the same condition:
\begin{equation}
c(w)=w_1+2w_2+4w_3\equiv0\pmod 7.
\label{class}
\end{equation}
The residue $c(w)$ sorts the sites into seven classes. One class is common to both grains.

Number the (111) layers by $p=(w_1+w_2+w_3)/2$. In the layers $p=0,1,2$ take seven neighbours along the close-packed direction $[1\bar10]$:
\begin{equation}
w(p,m)=p\,(1,1,0)^T+m\,(1,-1,0)^T,\qquad m=0,\dots,6 .
\end{equation}
Then
\begin{equation}
c=3p-m .
\end{equation}
Along a row $c$ falls by 1 per atom, so seven neighbours hold each class once. The match is at $m\equiv3p$ modulo 7:
\begin{center}
\begin{tabular}{c|c|c|c}
layer $p$ & matching $m$ & site $w$ & $R^Tw$\\\hline
0 & 0 & $(0,0,0)$ & $(0,0,0)$\\
1 & 3 & $(4,-2,0)$ & $(0,-2,4)$\\
2 & 6 & $(8,-4,0)$ & $(0,-4,8)$
\end{tabular}
\end{center}
The map $c$ from $F$ to the residues modulo 7 is linear and takes all seven values. Its kernel $F\cap RF$ therefore has index 7:
\begin{equation}
\Sigma=7=2^2+3\cdot1^2 .
\end{equation}

\textbf{The coincidence cell.} Take the columns of
\begin{equation}
B=\begin{pmatrix}2&-1&1\\1&2&-1\\-1&1&2\end{pmatrix},\qquad R^TB=B^T .
\end{equation}
$B^T$ has integer entries, so each column of $B$ is a common site. Further $\det B=14$, while a primitive fcc cell has volume 2 in these units. The quotient is 7, equal to the index, so the columns generate the whole coincidence lattice.

The three edges have length $\sqrt6\,a/2=1.22\,a$. Their differences $(3,-1,-2)^T$ and $(-2,3,-1)^T$ lie in the layer. They have length $\sqrt{7/2}\,a=1.87\,a$ and enclose $2\pi/3$. This is $\sqrt7$ times the nearest-neighbour distance $a/\sqrt2$, so the layer's common cell holds seven atoms.

\section*{Why one layer is too small a model}

Compare $x=3$, $y=2$ about the same axis. Here $n=3^2+3\cdot2^2=21$, $\theta=98.21^\circ$, and
\begin{equation}
R'=\frac1n\begin{pmatrix}5&-4&20\\20&5&-4\\-4&20&5\end{pmatrix}.
\end{equation}
Multiply the three components of $nR'^Tw$ by $-4$, $5$ and $-1$, which are invertible modulo $n=3\cdot7$. Again one condition is left:
\begin{equation}
c'(w)=w_1+4w_2+16w_3\equiv0\pmod{3\cdot7}.
\end{equation}
Modulo 3 it reads $w_1+w_2+w_3=2p\equiv0$, so $p$ must be a multiple of 3. Modulo 7 it reads $w_1+4w_2+2w_3\equiv0$, which selects one site in seven within such a layer.

On the three rows, $c'=5p-3m$. The sole match is $p=m=0$: one site in $3\cdot7$, against three for $R$. The values of $c'$ on these sites are all different, so they represent all classes, and $\Sigma=21$.

The layer $p=0$ by itself gives one match in seven for both rotations. The reason is symmetry. A turn by $\pi/3$ about a site maps this layer onto itself, and
\begin{equation}
2\arctan\frac{2\sqrt3}{3}-\frac{\pi}{3}=2\arctan\frac{\sqrt3}{5}.
\end{equation}
For the single layer, $R'$ thus acts as a turn by $38.21^\circ$. The next section shows that $R$ acts as the opposite turn. The two layer patterns are mirror images with equal index. The fcc stacking lacks the turn by $\pi/3$, and the layers $p=1,2$ separate the two cases.

\section*{Why factors of 2 are removed}

Let $C$ be the turn by $2\pi/3$ about $[111]$, which permutes the cube axes. Since $CF=F$, the rotations $R$ and $RC^{-1}$ produce the same grain 2. From \eqref{R7},
\begin{equation}
RC^{-1}=\frac17\begin{pmatrix}6&3&-2\\-2&6&3\\3&-2&6\end{pmatrix}.
\end{equation}
Equation \eqref{M} gives this matrix for $x=5$, $y=-1$: a turn by $-38.21^\circ$. Now $x^2+3y^2=28=4\cdot7$. The grain is the same, so $\Sigma$ is the same, and the factor 4 has to go.

For $[111]$ the factor is known in advance. If $x$ and $y$ are both odd, $x^2+3y^2\equiv1+3=4$ modulo 8, and exactly one factor 4 is removed. If one of them is even, the other is odd. Then $x^2+3y^2$ is odd and nothing is removed.

\begin{center}
\begin{tabular}{c|c|c|c|c}
$x$ & $y$ & $\theta$ (degrees) & $x^2+3y^2$ & $\Sigma$\\\hline
3 & 1 & 60.00 & 12 & 3\\
2 & 1 & 81.79 & 7 & 7\\
5 & 1 & 38.21 & 28 & 7\\
7 & 1 & 27.80 & 52 & 13\\
4 & 1 & 46.83 & 19 & 19\\
3 & 2 & 98.21 & 21 & 21
\end{tabular}
\end{center}

\section*{Proof of the general statement}

\textbf{Step 1: the index is a denominator.} Start with the simple cubic lattice $\mathbb Z^3$. Let $s$ be the least positive integer for which $sR$ has integer entries. The Smith normal form of $sR$, divided by $s$, gives
\begin{equation}
R=UDV,\qquad D=\mathrm{diag}(d_1,d_2,d_3),
\end{equation}
with $U,V$ integer matrices of determinant $\pm1$, positive rational $d_i$, and integer ratios $d_2/d_1$ and $d_3/d_2$. The $d_i$ are unique.

$R^{-1}$ has the entries $1/d_3,1/d_2,1/d_1$ in this order, and $R^T$ has $d_1,d_2,d_3$. Since $R^{-1}=R^T$, it follows that $d_2=1$ and $d_1d_3=1$. The ratio $d_2/d_1=1/d_1$ is an integer. It is the least multiplier that makes $D$, and hence $R$, an integer matrix. So
\begin{equation}
D=\mathrm{diag}(1/s,\,1,\,s).
\end{equation}
A vector $w\in\mathbb Z^3$ is common when $R^Tw=V^TDU^Tw$ is an integer vector, hence when $DU^Tw$ is. With $u$ the first column of $U$, this is
\begin{equation}
u\cdot w\equiv0\pmod s .
\label{general}
\end{equation}
Because $\det U=\pm1$, the product $u\cdot w$ takes every integer value. The index is $s$.

\textbf{Step 2: $s$ is odd.} Each row of the integer matrix $sR$ has squared length $s^2$. If $s$ were even, three squares would add up to a multiple of 4. Squares are 0 or 1 modulo 4, so all entries would be even. Then $(s/2)R$ would be an integer matrix, against the choice of $s$.

\textbf{Step 3: no odd factor cancels in $M/n$.} Let an odd prime $q$ divide $n$ and all entries of $M$. The trace is
\begin{equation}
\mathrm{tr}\,M=3x^2-|v|^2=4x^2-n ,
\end{equation}
so $q$ divides $x$, and then $|v|^2=n-x^2$. The diagonal entries $x^2-|v|^2+2v_i^2$ show that $q$ divides each $v_i$. But $x$ and $v=y(h,k,l)^T$ have no common factor, because $x,y$ are coprime and so are $h,k,l$. This is a contradiction. The common factor of $n$ and $M$ is a power of 2, and $s$ is odd by step 2. Hence $s$ is the odd part of $n=x^2+Ny^2$.

\textbf{Step 4: fcc.} Let $G=\mathbb Z^3\cap R\mathbb Z^3$. For an integer vector, $w_1+w_2+w_3$ and $|w|^2$ have the same parity, and $R$ keeps $|w|^2$. So $F\cap RF=G\cap F$. $G$ has odd index $s$ in $\mathbb Z^3$, so it is not contained in $F$, which has index 2. Therefore $[G:G\cap F]=2$, and
\begin{equation}
[F:F\cap RF]=\frac{[\mathbb Z^3:G]\,[G:G\cap F]}{[\mathbb Z^3:F]}=\frac{2s}{2}=s .
\end{equation}

\textbf{Step 5: bcc.} The dual of a bcc lattice $L$ is an fcc lattice $L^*$. Duality turns the intersection into a sum:
\begin{equation}
[L:L\cap RL]=[L^*+RL^*:L^*]=[RL^*:L^*\cap RL^*]=s .
\end{equation}
The last step uses that $L^*$ and $RL^*$ have equal cell volumes. The statement holds for the three cubic lattices.

\textbf{Converse.} If $\Sigma$ is finite, $R$ carries three independent integer vectors to integer vectors, so $R$ is rational. For $\theta\ne\pi$, \eqref{M} gives
\begin{equation}
x:v_1:v_2:v_3=(1+\mathrm{tr}R):(R_{32}-R_{23}):(R_{13}-R_{31}):(R_{21}-R_{12}).
\end{equation}
For $\theta=\pi$, $x=0$ and a nonzero column of $R+\mathbf 1$ is parallel to $v$. Clear denominators and common factors, and split $v$ into its greatest common factor $y$ and $(h,k,l)$; for $v=0$ take $y=0$ and any axis. An overall sign makes $x\ge0$. Formula \eqref{angle} thus generates every coincidence rotation.

\section*{Model against general statement}

\begin{itemize}
\item The condition \eqref{class} is \eqref{general} with $s=7$ and $u=(1,2,4)^T$.
\item Seven neighbours in a row carry the seven values of $u\cdot w$. The general proof replaces the row by the statement that $u\cdot w$ takes every integer value.
\item The form $x^2+Ny^2$ gives 7 for $(2,1)$ and $4\cdot7$ for $(5,-1)$. The model has one grain 2 for both, and the odd part agrees.
\item For $(3,2)$ the form gives $3\cdot7$. The factor 7 is counted within a layer, the factor 3 across layers.
\end{itemize}

\section*{Consequence: a strained Al film keeps $\Sigma=7$}

Let both grains carry the same equal-biaxial in-plane strain $e_\parallel$, with a stress-free film surface, in linear elasticity. Let $\nu=(1,1,1)^T/\sqrt3$ be the film normal. The strain is
\begin{equation}
\varepsilon=e_\parallel(\mathbf 1-\nu\nu^T)+e_\perp\nu\nu^T .
\end{equation}
On the cube axes each diagonal entry is $(2e_\parallel+e_\perp)/3$, and each off-diagonal entry is $(e_\perp-e_\parallel)/3$. With $A=C_{11}+2C_{12}$ the normal stress is
\begin{equation}
\sigma_{\nu\nu}=\frac{A\,(2e_\parallel+e_\perp)+4C_{44}(e_\perp-e_\parallel)}{3}.
\end{equation}
Setting it to zero gives
\begin{equation}
e_\perp=-\kappa\, e_\parallel,\qquad \kappa=\frac{2(A-2C_{44})}{A+4C_{44}} .
\end{equation}
Compiled room-temperature values for Al (listed by D. N. Blaschke) are $C_{11}=106.75$ GPa, $C_{12}=60.41$ GPa and $C_{44}=28.34$ GPa. They give $\kappa=1.002$. For an assumed $e_\parallel=0.4\,\%$ the film strain along the normal is $e_\perp=-0.401\,\%$.

The axis $[111]$ is common to both grains, so both have the same $e_\perp$. The deformation $T=\mathbf 1+\varepsilon$ commutes with $R$, since $R\nu=\nu$ and $T$ is isotropic in the plane. Hence
\begin{equation}
TRF=RTF,\qquad TF\cap RTF=T(F\cap RF).
\end{equation}
The strained grain 2 is still the strained grain 1 turned by the same $\theta$. The coincidence cell and the crystal cell change volume by the same factor $\det T$, and their quotient stays 7.

\section*{Exercise}

Find $\Sigma$ for $x=3$, $y=1$ about $[001]$, and a second pair $(x,y)$ for the same misorientation up to the sense of rotation.

\textit{Solution.} $N=1$ and $x^2+y^2=10=2\cdot5$, so $\Sigma=5$ at $\theta=36.87^\circ$. The pair $(2,1)$ gives $x^2+y^2=5$ at $53.13^\circ$. The two angles add up to $\pi/2$, because $\arctan\frac13+\arctan\frac12=\frac\pi4$. A turn by $\pi/2$ about $[001]$ maps the lattice onto itself, so the second rotation is equivalent to the first with its sense reversed.